# Appendix: Feibelman $d$-parameters and the initial slope of the surface plasmon dispersion

## A.1 Conventions and result

The metal fills $z<0$ and vacuum fills $z>0$, so a positive position lies outside the metal. Electrons have charge $-e$ and mass $m$. They move against a uniform positive background of number density $n$ that ends at $z=0$ (jellium), and the surface is neutral before it is excited. SI units are used. Every induced quantity has the form $f(z)\,e^{i(qx-\omega t)}$ with $q>0$. Retardation is left out, so $\mathbf E=-\nabla\phi$. The bulk is collisionless:

$$\varepsilon(\omega)=1-\frac{\omega_p^2}{\omega^2},\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m},\qquad \omega_s=\frac{\omega_p}{\sqrt2}. \tag{1}$$

Let $\rho(z)$ be the induced charge density and $\mathbf D=\varepsilon_0\mathbf E+i\mathbf j/\omega$, where $\mathbf j$ is the induced current density. Without external charge in the region considered, $\nabla\cdot\mathbf D=0$. The two $d$-parameters are centroids, taken in the limit $q\to0$:

$$d_\perp=\frac{\int z\,\rho\,dz}{\int \rho\,dz},\qquad d_\parallel=\frac{\int z\,D_x'\,dz}{\int D_x'\,dz}. \tag{2}$$

A prime denotes $d/dz$. The result to be derived is

$$\omega(q)=\omega_s\left[1-\frac q2\,(d_\perp-d_\parallel)\right]+O(q^2), \tag{3}$$

with both parameters evaluated at $\omega_s$. For neutral jellium measured from its edge, $d_\parallel=0$. Induced charge centred outside the edge, $\mathrm{Re}\,d_\perp>0$, then gives a negative slope.

## A.2 First derivation: matching the fields across the surface

**Jump of the potential.** Choose fixed points $-a$ and $b$ on either side of the region where the response differs from that of bulk or vacuum. Extrapolate the fields of the two outer regions to $z=0$. Write $E_\pm$ for the extrapolated normal fields and $[f]=f_+(0)-f_-(0)$ for a jump. To first order in $q$,

$$\phi(b)=\phi_+(0)-bE_+,\qquad \phi(-a)=\phi_-(0)+aE_- .$$

The true potential obeys $\phi(b)-\phi(-a)=-\int_{-a}^{b}E_z\,dz$. Integration by parts gives

$$\int_{-a}^{b}E_z\,dz=bE_++aE_--\int_{-a}^{b}zE_z'\,dz .$$

Gauss's law reads $E_z'=\rho/\varepsilon_0-iqE_x$. Since $iqE_x=q^2\phi$, this last term does not enter the potential jump at first order. Therefore

$$[\phi]=\int zE_z'\,dz=d_\perp[E_z]. \tag{4}$$

**Jump of the normal displacement.** From $\nabla\cdot\mathbf D=0$ one has $D_z'=-iqD_x$. The same extrapolation and integration by parts give

$$[D_z]=-iq\left(\int_{-a}^{b}D_x\,dz-bD_{x+}-aD_{x-}\right)=iq\,d_\parallel[D_x]. \tag{5}$$

At leading order the potential is common to both sides, so $[D_x]=-iq\varepsilon_0(1-\varepsilon)\phi$.

**Mode condition.** The outer potentials are $\phi_+=Ae^{-qz}$ and $\phi_-=Be^{qz}$. Hence $E_+=qA$ and $E_-=-qB$, and equations (4) and (5) become

$$A-B=q\,d_\perp(A+B),\qquad A+\varepsilon B=q\,d_\parallel(1-\varepsilon)B. \tag{6}$$

The first relation gives $A=B(1+2qd_\perp)+O(q^2)$. Insert this in the second. In the term that already carries $q$, the zeroth-order value $\varepsilon=-1$ may be used, so

$$\varepsilon(\omega)+1=-2q(d_\perp-d_\parallel)+O(q^2). \tag{7}$$

By equation (1), $\varepsilon+1=2-2\omega_s^2/\omega^2$. Thus

$$\omega^2=\frac{\omega_s^2}{1+q(d_\perp-d_\parallel)}+O(q^2), \tag{8}$$

and expansion of the square root gives equation (3).

**The tangential parameter of jellium.** At $q\to0$ the tangential field $E_x$ is uniform across the surface, and the static potential depends on $z$ alone. The electrons at each depth then accelerate along $x$ as free particles. With the equilibrium density $n_0(z)$,

$$j_x=\frac{ie^2n_0(z)}{m\omega}E_x,\qquad d_\parallel=\frac{\int z\,n_0'\,dz}{\int n_0'\,dz}.$$

With $\Theta$ the unit step function, integration by parts gives

$$\int z\,n_0'\,dz=-\int\left[n_0(z)-n\,\Theta(-z)\right]dz=0. \tag{9}$$

The last integral vanishes by neutrality, so $d_\parallel=0$.

**A layer that tests both parameters.** Let a film of thickness $t$ with local permittivity $\varepsilon_l$ cover a metal with a sharp, local surface at $z=0$. At $\varepsilon=-1$, continuity of $D_z$ and $E_x$ at $q\to0$ gives

$$d_\perp=\frac t2\left(1-\frac1{\varepsilon_l}\right),\qquad d_\parallel=\frac t2\,(1-\varepsilon_l).$$

Equation (7) then predicts $\varepsilon+1=-qt(\varepsilon_l-1/\varepsilon_l)$. Solving Laplace's equation in all three regions gives, for any $qt$,

$$\varepsilon=-\varepsilon_l\,\frac{1+\varepsilon_l\tanh qt}{\varepsilon_l+\tanh qt}. \tag{10}$$

Its first-order expansion is the predicted one, which confirms the relative sign of $d_\perp$ and $d_\parallel$.

## A.3 Second derivation: balance of charge and momentum

This route uses no jump conditions. It weighs the momentum equation of the electrons with a harmonic function and then uses the total normal force.

**Momentum equation.** Let $n_1=-\rho/e$ be the induced electron number density and $\mathbf E_0$ the static field of the unexcited surface. An additional planar confinement $V_c(z)$, localised at the surface, may act on the electrons. It is zero for free jellium, and a hard wall is a limiting case. The linear force density is

$$\mathbf f=-en_0\mathbf E+\rho\mathbf E_0-n_1V_c'\,\hat{\mathbf z}-\nabla\cdot\Pi,\qquad \mathbf j=-\frac{ie}{m\omega}\,\mathbf f. \tag{11}$$

The induced stress $\Pi$ contains the kinetic, exchange and correlation parts.

**Weighted balance.** Take $w=e^{-iqx+qz}$, for which $\nabla^2w=0$. Multiply the continuity equation $-i\omega\rho+\nabla\cdot\mathbf j=0$ by $w$, integrate over $z$, and insert equation (11):

$$\omega^2\int e^{qz}\rho\,dz=\frac em\int\nabla w\cdot\mathbf f\,dz. \tag{12}$$

On the left the factors $e^{\pm iqx}$ have cancelled. On the right, $\mathbf f$ includes its factor $e^{iqx}$, which cancels in the same way.

Let $\rho_0=en\,\Theta(-z)-en_0$ be the static charge density. The electric forces can be regrouped as

$$-en_0\mathbf E+\rho\mathbf E_0=-en\,\Theta(-z)\mathbf E+\left(\rho_0\mathbf E+\rho\mathbf E_0\right). \tag{13}$$

Both fields are free of curl, so the bracket is the divergence of a bilinear Maxwell stress. That stress is localised, because $\mathbf E_0$ vanishes away from a neutral surface. Integrating the Maxwell stress and $\Pi$ by parts leaves second derivatives of $w$, which are proportional to $q^2$. With $\sigma=\int\rho\,dz$, these terms are of order $q^2\sigma$ and drop out at first order.

For the background term, $\nabla^2w=0$ gives

$$-\int_{-\infty}^{0}\nabla w\cdot\mathbf E\,dz=\int_{-\infty}^{0}\nabla w\cdot\nabla\phi\,dz=q\,\phi(0). \tag{14}$$

The potential is produced by the induced charge itself:

$$\phi(0)=\frac1{2\varepsilon_0q}\int e^{-q|z|}\rho\,dz. \tag{15}$$

Define $R=-\int n_1V_c'\,dz$, the induced confinement force per area, together with

$$s=\frac1\sigma\int|z|\,\rho\,dz,\qquad r=\frac{eR}{m\sigma}.$$

Expansion of equation (12) to first order then gives

$$\omega^2(1+qd_\perp)=\omega_s^2(1-qs)+qr+O(q^2). \tag{16}$$

**Total normal force.** The quantities $s$ and $r$ are needed at leading order, where $q=0$, $\omega=\omega_s$ and the outer normal fields satisfy $E_+=-E_-$. Since $D_z$ is now constant,

$$j_z=i\omega_s\varepsilon_0(E_z-E_+).$$

Integrate the normal component of equation (11) from a point $-a$ in the bulk to the vacuum. Both stresses vanish at the two ends, and

$$\omega_s^2\int_{-a}^{\infty}(E_z-E_+)\,dz=\omega_p^2\int_{-a}^{0}E_z\,dz-\frac{eR}{m\varepsilon_0}. \tag{17}$$

Use $E_z'=\rho/\varepsilon_0$ and define $d_-=\sigma^{-1}\int_{-\infty}^{0}z\rho\,dz$. Integration by parts yields

$$\int_{-a}^{\infty}(E_z-E_+)\,dz=a(E_--E_+)-\frac{\sigma d_\perp}{\varepsilon_0},\qquad \int_{-a}^{0}E_z\,dz=aE_--\frac{\sigma d_-}{\varepsilon_0}.$$

The terms in $a$ cancel because $E_+=-E_-$ and $\omega_p^2=2\omega_s^2$. What remains is

$$\omega_s^2d_\perp=2\omega_s^2d_-+r. \tag{18}$$

Splitting the integral for $s$ at the edge gives $s=d_\perp-2d_-$. Hence $r=\omega_s^2s$, and the two corresponding terms in equation (16) cancel:

$$\omega^2(1+qd_\perp)=\omega_s^2+O(q^2). \tag{19}$$

This is equation (8) with $d_\parallel=0$, and its square root again gives equation (3).

## A.4 What each route assumes

Both routes assume a planar surface, a linear response, no retardation, and surface charge and current profiles localised over a length that stays fixed as $q\to0$. They also assume that $\sigma\neq0$ and that $d_\perp$ is finite and varies smoothly with frequency near $\omega_s$. Replacing $d_\perp(\omega)$ by $d_\perp(\omega_s)$ then changes the frequency at order $q^2$.

**Field matching** assumes a bulk described by a local $\varepsilon(\omega)$ outside the surface region. The steps up to equation (7) use neither the form of $\varepsilon(\omega)$ nor the jellium background. The collisionless form enters in equation (8). Uniform $E_x$, a static potential that depends on $z$ alone, and neutrality enter in $d_\parallel=0$.

**Momentum balance** assumes the uniform background from the start. Forces among the electrons must be expressible through the electric field and a stress. The induced stress must be finite at the surface, and in the bulk it must vanish for uniform motion and be at most of first order in the gradients of the flow. The induced charge must fall off outside faster than $e^{-qz}$, so that the weighted integrals converge. This route does not need $d_\parallel$ as an input.

## A.5 Damping and the hard-wall fluid

**Damping.** For jellium, equation (3) has the imaginary part

$$\mathrm{Im}\,\omega=-\frac{\omega_sq}{2}\,\mathrm{Im}\,d_\perp,\qquad \gamma=\omega_sq\,\mathrm{Im}\,d_\perp. \tag{20}$$

Here $\gamma$ is the decay rate of the squared amplitude. A passive surface has no growing mode, so $\mathrm{Im}\,d_\perp\ge0$ at $\omega_s$. The bulk permittivity (1) is real at real frequency, so this loss arises at the surface. When the energy goes into electron–hole pairs, it is surface Landau damping.

**Centroid at a hard wall.** Consider a fluid of equilibrium density $n$ up to $z=0$, with induced pressure $m\beta^2n_1$ and no flow through the wall. At $q=0$, continuity, momentum balance and Gauss's law combine into

$$\beta^2n_1''=(\omega_p^2-\omega^2)\,n_1 .$$

For $\omega<\omega_p$ the induced charge is proportional to $e^{\kappa_0z}$ with $\kappa_0=\sqrt{\omega_p^2-\omega^2}/\beta$. Its centroid lies inside the metal:

$$d_\perp=-\frac1{\kappa_0}=-\frac{\beta}{\sqrt{\omega_p^2-\omega^2}},\qquad d_\perp(\omega_s)=-\frac{\sqrt2\,\beta}{\omega_p}. \tag{21}$$

Equation (3) then gives $\omega=\omega_s+\beta q/2+O(q^2)$, a positive slope. The wall balances the pressure, so $r=\beta^2\kappa_0$, while $s=1/\kappa_0$. At $\omega_s$ one has $\beta^2\kappa_0^2=\omega_s^2$, which reproduces $r=\omega_s^2s$.

**Finite wavevector.** The fluid can also be solved directly. Inside, $\phi=Be^{qz}-Pe^{\kappa z}$ with $\beta^2(\kappa^2-q^2)=\omega_p^2-\omega^2$. Outside, $\phi=Ae^{-qz}$. Continuity of $\phi$ and $\phi'$ and zero normal flow at the wall require

$$A=B-P,\qquad -qA=qB-\kappa P,\qquad \omega_p^2qB=\omega^2\kappa P. \tag{22}$$

Elimination gives $\omega^2=\tfrac12\omega_p^2(1+q/\kappa)$. Together with the definition of $\kappa$, and for $\kappa\neq q$, this means $\beta^2\kappa(\kappa+q)=\tfrac12\omega_p^2$. Solving for $\kappa$ leads to

$$\omega^2=\frac12\left[\omega_p^2+\beta^2q^2+\beta q\sqrt{2\omega_p^2+\beta^2q^2}\right]. \tag{23}$$

Its initial slope is $\beta/2$, in agreement with equations (3) and (21).

## A.6 Two models of a wiring-metal film

Consider a model wiring-metal film, treated as a half-space, with an assumed electron density of 1.5 × 10²³ cm⁻³. Equation (1) gives $\hbar\omega_p=$ 14.4 eV and $\hbar\omega_s=$ 10.2 eV.

The first model has a soft edge with assumed values $\mathrm{Re}\,d_\perp=$ 0.06 nm and $\mathrm{Im}\,d_\perp=$ 0.02 nm. The second has a hard wall and the assumed stiffness $\beta^2=\tfrac35v_F^2$, where $v_F=\hbar(3\pi^2n)^{1/3}/m$. The wavevector is $q=$ 1 nm⁻¹, and the energies follow from equation (3).

| Quantity | Soft edge | Hard wall |
|---|---:|---:|
| $\mathrm{Re}\,d_\perp$ (nm) | 0.06 | −0.0954 |
| Initial slope of $\hbar\,\mathrm{Re}\,\omega$ (eV nm) | −0.305 | 0.485 |
| $\hbar\,\mathrm{Re}\,\omega$ at the stated $q$ (eV) | 9.86 | 10.7 |
| $\hbar\gamma$ at the stated $q$ (eV) | 0.203 | 0 |

The two models share the same bulk density and differ in the sign of the slope. That sign is set by the side of the edge on which the induced charge is centred.